# Maximum-overlap tracking of a localised defect excitation in a two-site model

## Symmetry and the form of the energy

Two electrons of opposite spin share a deep defect site 1 and a shallower site 2. Each spin $\sigma$ has one real normalised orbital

$$\phi_\sigma=(\cos\tfrac{a_\sigma}{2},\ \sin\tfrac{a_\sigma}{2}).$$

An energy cannot depend on the overall sign of an orbital, so it depends on the density matrix $P_\sigma=\phi_\sigma\phi_\sigma^T$. With Pauli matrices $\sigma_x,\sigma_z$ acting on the site index,

$$P_\sigma=\tfrac12(1+x_\sigma\sigma_x+z_\sigma\sigma_z),\qquad s_\sigma=(x_\sigma,z_\sigma)=(\sin a_\sigma,\cos a_\sigma).$$

Here $z$ is the site-1 population minus the site-2 population, and $x$ measures bonding ($x>0$) or antibonding ($x<0$) character.

The repulsion acts between opposite spins, is diagonal in the sites and is taken equal on both. It is therefore linear in each $z_\sigma$ and unchanged when both change sign, which leaves $A+Bz_\alpha z_\beta$. It equals $U$ when both electrons sit on one site and zero when they sit on different sites, so $A=B=U/2$. With site energies $\mp\Delta/2$ and hopping $-t$ ($t,U,\Delta>0$), the mean-field energy is

$$E=\sum_\sigma\left(-t x_\sigma-\tfrac{\Delta}{2}z_\sigma\right)+\tfrac U2(1+z_\alpha z_\beta).$$

Only the ratios $\Delta/t$ and $U/t$ can affect the shape of the orbitals. $U$ is an effective repulsion: on-site minus intersite.

## Fock matrix and the excited solution

Spin $\sigma$ feels the site populations $(1\pm z_{\sigma'})/2$ of the other spin $\sigma'$. Adding $U$ times these to the site energies gives

$$F_\sigma=\tfrac U2-t\sigma_x-b_{z\sigma}\sigma_z,\qquad b_\sigma=(t,b_{z\sigma}),\quad b_{z\sigma}=\tfrac12(\Delta-Uz_{\sigma'}).$$

The lower orbital has $s=b/|b|$ and level $U/2-|b|$. The upper has $s=-b/|b|$ and level $U/2+|b|$. The ground state fills the lower orbital of both spins (the aufbau rule). The excited configuration keeps $\alpha$ in its lower orbital and puts $\beta$ in its upper one.

Let $f(v)=b_z/|b|$ at $b_z=(\Delta-Uv)/2$. The excited state satisfies

$$z_\alpha=f(z_\beta),\qquad z_\beta=-f(z_\alpha).$$

Since $d(b_z/|b|)/db_z=t^2/|b|^3$,

$$f'(v)=-\frac{Ut^2}{2|b|^3}<0.$$

Thus $-f$ increases, and the composed map $z_\alpha\mapsto f(-f(z_\alpha))$ decreases. It maps $[-1,1]$ into itself, so it crosses the line $z_\alpha\mapsto z_\alpha$ once: there is one excited solution.

To see what kind of stationary point it is, differentiate the energy:

$$\frac{\partial E}{\partial a_\sigma}=-t\cos a_\sigma+b_{z\sigma}\sin a_\sigma,\qquad
\frac{\partial^2E}{\partial a_\sigma^2}=b_\sigma\!\cdot s_\sigma,\qquad
\frac{\partial^2E}{\partial a_\alpha\partial a_\beta}=\tfrac U2x_\alpha x_\beta.$$

In the excited state the diagonal curvatures are $+|b_\alpha|$ and $-|b_\beta|$. The Hessian determinant is

$$-|b_\alpha||b_\beta|-\left(\tfrac U2x_\alpha x_\beta\right)^2<0.$$

The state is a saddle, so a search for an energy minimum cannot be relied on to keep it. The algorithm must select the occupation.

## The scheme

The maximum overlap method (MOM) occupies the new orbital that most resembles a reference. Ordinary MOM uses the previous orbital; the initial variant (IMOM) uses the starting guess throughout.

```
phi[alpha], phi[beta] = normalised guesses
start = copy of phi
repeat:
    for each spin s, using the OLD phi of the other spin:
        build F[s] and diagonalise it
        ref = phi[s] for MOM, or start[s] for IMOM
        new[s] = eigenvector with largest |<ref|vector>|
    change = largest change of any density-matrix element
    phi = new
until change < 1e-12 or the step limit is reached
report convergence, energy, level gap and overlaps
```

Two-site diagonalisation has fixed cost. With $N$ orthonormal basis functions and $n$ occupied orbitals, dense diagonalisation costs order $N^3$ per step, and the overlaps of $n$ references with all new orbitals cost order $nN^2$. The selection is then the cheaper part.

## When the choice is locked

The squared overlap of two orbitals is

$$|\langle\phi|\phi'\rangle|^2=\mathrm{Tr}(PP')=\tfrac12(1+s\cdot s').$$

The upper orbital, with $s=-b/|b|$, therefore wins when

$$b\cdot s_{\rm ref}<0.$$

Suppose $\Delta>U$. Since $|z_{\sigma'}|\le1$, every field has $b_z\ge(\Delta-U)/2>0$. After the first MOM step the reference is $\pm b/|b|$. For the next field $b'$,

$$b'\cdot b=t^2+b'_zb_z>0,$$

so the same sign is selected again, and so on. Ordinary MOM in this iteration can collapse only at its first step. An $\alpha$ guess on site 1 has $b\cdot s_{\rm ref}=b_z>0$ and goes to the lower orbital, as wanted.

The condition matters. For $\Delta=2.4$, $U=3.0$ and $t=0.3$ eV, a run started from the closed-shell orbitals with $\beta$ promoted selects the upper $\beta$ orbital first and the lower one at a later step. There $b_z$ can change sign, and the argument above no longer applies.

## Convergence

Keep $\Delta>U$ from here on, unless other values are stated. For a fixed choice of levels, the derivative of each update is at most

$$L=\frac{Ut^2}{2[t^2+(\Delta-U)^2/4]^{3/2}}$$

in magnitude, because $|b|$ is smallest at $b_z=(\Delta-U)/2$. If $L<1$ the update is a contraction and converges from any starting densities. This is sufficient, not necessary.

Under this condition the aufbau solution is also unique. It has equal spins, $z_\alpha=z_\beta=z_g$, because the equation $z=f(z)$ has a solution. Its curvatures are $|b_g|$ and its coupling is $Ut^2/(2|b_g|^2)$, which is smaller than $|b_g|$ when $L<1$, so it is a minimum.

Near the excited state, small changes obey

$$\delta z'_\alpha=-\frac{Ut^2}{2|b_\alpha|^3}\delta z_\beta,\qquad
\delta z'_\beta=+\frac{Ut^2}{2|b_\beta|^3}\delta z_\alpha.$$

The eigenvalues of this step are $\pm i\rho$, with

$$\rho=\frac{Ut^2/2}{(|b_\alpha||b_\beta|)^{3/2}}.$$

Errors shrink by $\rho$ per step on average and change sign every two steps.

## How poor may the guess be?

Let the $\beta$ guess be $(\sqrt w,\sqrt{1-w})$ with $w<1/2$: mostly on site 2, with a bonding tail of weight $w$ on site 1. Then

$$s_{\rm ref}=(\sin\eta,-\cos\eta),\qquad \cos\eta=1-2w.$$

The upper orbital is selected if $t\sin\eta<b_z\cos\eta$, that is $\tan\eta<b_z/t$. At equality $\cos\eta=t/|b|$, so collapse is selected when

$$w>w_*(|b|)=\tfrac12\left(1-\frac t{|b|}\right).$$

An antibonding tail reverses the sign of $\sin\eta$ and selects the upper orbital for every $w<1/2$.

For $t\to0$ at fixed $\Delta>U$, $w_*$ tends to $1/2$: any guess mainly on site 2 is safe. With $\alpha$ starting on site 1, $|b|\to t$ as $\Delta\to U$, and $w_*\to0$: a small bonding tail is enough to cause collapse.

IMOM applies this test at every step. The excited solution is consistent with the guess if $w<w_*(|b_\beta|)$, and the ground solution if $w>w_*(|b_g|)$. When $L<1$, so that the ground solution is unique, and $|b_g|>|b_\beta|$, there is a window between these values in which neither is consistent. A converged run would have to keep one choice, so IMOM cannot converge there.

## Example: a vacancy-like level in HfO2

Take $\Delta=3.2$, $U=1.8$ and $t=0.3$ eV. These are rough model inputs. The contraction bound is $L=0.081/0.58^{3/2}=0.18$, so convergence is assured for a fixed occupation.

Iteration gives $z_g=0.9306$ for the ground state, and $z_\alpha=0.9925$, $z_\beta=-0.9205$ for the excited state. The $\beta$ electron has weight $(1+0.9205)/2=0.960$ on site 2. The field lengths are $|b_g|=0.819$, $|b_\alpha|=2.447$ and $|b_\beta|=0.768$ eV.

With $x_\alpha=t/|b_\alpha|=0.123$ and $x_\beta=-t/|b_\beta|=-0.391$, the hopping, site and repulsion terms give

$$E_{\rm exc}=0.080-0.115+0.078=0.043\ \text{eV}.$$

The ground energy is $-1.518$ eV. The mean-field excitation is 1.561 eV, or 0.0574 hartree.

The first-step field has length $\sqrt{0.3^2+0.7^2}=0.762$ eV, so MOM collapses for $w>0.3030$. The IMOM cycling window is $0.3046<w<0.3169$. At $w=0.3038$, between the MOM threshold and this window, IMOM first selects the lower orbital but recovers the excited state, whereas MOM stays collapsed.

At $w=0.3108$, IMOM changes its choice 20 times in the last 40 of 200 steps, and the site-2 weight of $\beta$ swings between 0.04 and 0.97. Each choice lasts two steps, for a simple reason. The $\beta$ choice depends on the previous $\alpha$ density, which depends on $\beta$ one step earlier. At this guess each choice leads to its opposite two steps later, giving the pattern upper, upper, lower, lower.

## Diagnosing collapse

First require convergence; a cycling run has no state to classify. Then compute the $\beta$ level gap, occupied minus empty. It is $+2|b_\beta|$ in the excited state and $-2|b_g|$ after collapse. Finally compare the determinant with a separately converged ground determinant.

In the table, $O_i$ is the squared overlap of the final $\beta$ orbital with its guess, and $O_g$ that of the final determinant with the ground determinant. The poor guess has $w=0.40$.

| Run | Steps | $E-E_g$ (eV) | Gap (eV) | $O_i$ | $O_g$ |
|---|---:|---:|---:|---:|---:|
| Aufbau from excited state | 16 | 0 | −1.639 | 0.0002 | 1.0000 |
| MOM, site guess | 9 | 1.561 | 1.536 | 0.960 | 0.0002 |
| MOM, promoted ground orbital | 9 | 1.561 | 1.536 | 0.9998 | 0.0002 |
| MOM, poor guess | 16 | 0 | −1.639 | 0.586 | 1.0000 |
| IMOM, poor guess | 16 | 0 | −1.639 | 0.586 | 1.0000 |

The collapsed runs from the poor guess still have $O_i>1/2$. Overlap with a guess is not proof that the intended state survived. The nonzero $O_g$ of the excited state shows that the two determinants are not orthogonal: each has its own Fock matrix.

The step counts follow the local rates. The excited state has $\rho=0.031$; the ground state has $0.081/0.819^3=0.15$ and converges more slowly.

A negative gap shows aufbau occupation, but it does not show that $\beta$ has left site 2. For $\Delta=1.0$, $U=3.0$ and $t=0.2$ eV, the site guess converges with more than 0.9 of $\beta$ on site 2 in its lower orbital, at an energy below the closed-shell solution. Here repulsion makes the charge-separated state the lowest determinant of the model: it is the mean-field ground state, not an excitation.

## An instability from the own-spin term

Now show the intersite repulsion $V$ explicitly, with on-site repulsion $U+V$. The opposite spin contributes $Un_i+V$ on site $i$, where $n_i$ is its population there. The own-spin Coulomb and exchange terms combine to $V(1-P_\sigma)$. This vanishes on the occupied orbital but raises the empty one by $V$. The stationary orbitals are unchanged, while the excited gap becomes $2|b_\beta|-V$.

If this term is kept during iteration, the field becomes $b+(V/2)s$. Hold $\alpha$ fixed and turn the excited vector $s_\beta$ by a small angle $\delta$. The new field has component $|b_\beta|-V/2$ along $b_\beta$ and $(V/2)\delta$ across it. The selected vector points opposite to this field for $V<2|b_\beta|$, so the next angle is

$$\delta'=-\frac{V/2}{|b_\beta|-V/2}\,\delta.$$

For $|b_\beta|<V<2|b_\beta|$ the multiplier is below $-1$. For $V>2|b_\beta|$ the selected vector points along the field, the same formula holds, and the multiplier exceeds $+1$. The excited solution is therefore unstable under this iteration for every $V>|b_\beta|$.

For point charges 0.35 nm apart and a rough electronic permittivity of 4.5 for HfO2, $V=0.914$ eV. The gap falls to 0.621 eV and the multiplier is $-1.47$. Starting from the site guess, the run fails to converge: its site-2 weight varies between 0.78 and 0.99. At this $V$ the run oscillates about a localised state and keeps the upper orbital. A larger $V$ does cause collapse: at $V=1.2$ eV the site guess selects the upper orbital at the first step, the lower one from the second step on, and converges to the ground state. Omitting the term, as the main scheme does, removes the instability without changing the solution. The locking result and the collapse thresholds above belong to that scheme; they do not carry over to an ordinary unrestricted Fock matrix, which keeps the own-spin term.

## Spin and correlation

The excited determinant is not a pure singlet. For one electron of each spin,

$$\langle S^2\rangle=1-\langle\phi_\alpha|\phi_\beta\rangle^2=0.981,$$

in units of $\hbar^2$. The triplet weight is half of this. The triplet has one electron on each site and zero energy: the site energies cancel, the hopping amplitudes cancel by antisymmetry, and $U$ does not act. The singlet component therefore has energy

$$E_S=\frac{E_{\rm exc}}{1-\langle S^2\rangle/2}=0.0846\ \text{eV},$$

which is 1.603 eV above the mean-field ground state. Diagonalising the complete two-electron Hamiltonian of this model gives a singlet excitation of 1.605 eV. The uncorrected mean-field value is 0.044 eV lower. An added intersite exchange integral of 0.05 eV raises the diagonalised result to 1.644 eV.

## What a real gate oxide changes

The inputs describe a deep vacancy-like level beside a shallower trap at a near-neighbour distance; they are not a first-principles calculation of HfO2. More distant traps would have much smaller $t$.

Lattice relaxation moves the energy most among the effects estimated here. Add $\lambda q^2-2\lambda q(n_2-n_{2,g})$, where $n_2$ is the total site-2 population and $n_{2,g}$ its ground-state value. Minimising over $q$ at fixed density gives $q=n_2-n_{2,g}$. With a rough $\lambda=0.3$ eV, self-consistency gives $q=0.853$ and reduces $\Delta$ by $2\lambda q$ to 2.69 eV. The excitation falls from 1.56 to 1.33 eV after relaxation, and the vertical emission energy is 1.12 eV. Relaxation at oxide vacancies can be stronger. On the branch with $\beta$ in its upper orbital, the electron spreads back to site 1 as $\Delta$ falls, and $q$ falls too. The bound $L<1$ is lost at $\lambda\approx0.48$ eV. On this branch $\Delta$ reaches $U$ at $\lambda\approx1.4$ eV, where the locking guarantee is lost and $\beta$ has only 0.56 of its weight on site 2. From $\lambda\approx1.28$ eV a second self-consistent solution exists with $\Delta<U$ and $\beta$ on site 2 in its lower orbital. At $\lambda=1.3$ eV it lies 0.27 eV above the unrelaxed ground state, against 0.85 eV for the upper branch, and an undamped relaxation from the site guess ends there.

Vibrations spread $\Delta$ by $[\lambda\hbar\omega\coth(\hbar\omega/2k_BT)]^{1/2}=0.15$ eV for $\hbar\omega=0.05$ eV at 358 K. A field of 2 MV/cm that lowers site 2 shifts it by 0.07 eV, without local-field corrections, and reduces the unrelaxed excitation to 1.50 eV. Reaching $\Delta=U$ by field alone would take 40 MV/cm, far above the rough breakdown range of several MV/cm.

The electron can also leave for the conduction band. If the ground-state electron lies 2.8 eV below the band edge, the excited one lies $2.8-1.56=1.24$ eV below it before the lattice relaxes. A triangular-barrier tunnelling estimate, with mass $0.2m_e$ and attempt rate $10^{13}$ s$^{-1}$, gives lifetimes near $10^{-4}$ s at 2 MV/cm and 4 ns at 4 MV/cm. Thermal escape at 358 K, with no field lowering of the barrier, is much slower, about $4\times10^{-5}$ s$^{-1}$. After relaxation, escape costs $2.8-1.33=1.47$ eV if the lattice also relaxes once the electron has left. With this as the activation energy, the thermal rate is about $2\times10^{-8}$ s$^{-1}$. If the lattice stays fixed while the electron tunnels, about 0.25 eV of strain energy is left behind and the depth is 1.72 eV. The tunnelling estimate then gives about 90 s at 2 MV/cm and 3 μs at 4 MV/cm. Such strong dependence on the depth makes these rough guides only, and decay back to the ground state is not included. The estimates also assume that the emptied centre does not attract the electron. If it is left singly charged, a permittivity of 4.5 lowers the barrier by 0.51 eV at 2 MV/cm. The thermal rates then rise by about $10^7$ and the tunnelling rates by about $10^2$, and after relaxation the two channels are comparable, with a lifetime near 1 s. The triangular barrier also needs enough oxide: at 2 MV/cm, or 0.2 V/nm, the tunnelling distance is $1.24/0.2=6.2$ nm before relaxation and $1.72/0.2=8.6$ nm after it. In a thinner film the electron may reach an electrode first, and its lifetime can then be shorter. A converged MOM state is a stationary mean-field configuration; convergence says nothing about how long the physical excitation lives.
